\section{Spectral Green function of a one-dimensional grating}

Fields carry the time factor $e^{-i\omega t}$ and do not depend on $y$. The period is $p>0$, the Bloch wavenumber $k_{x0}$ is real, and the medium around the sources is homogeneous with wavenumber $k$. Here $k>0$, except in Problem 3, where $k$ has a positive imaginary part. For integer $m$ define
\begin{equation}
k_{xm}=k_{x0}+\frac{2\pi m}{p},\qquad k_{zm}=\sqrt{k^2-k_{xm}^2},
\label{eq:wavenumbers}
\end{equation}
with the root that has $\mathrm{Im}\,k_{zm}>0$, or $k_{zm}>0$ if it is real. An order $m$ with $k_{zm}=0$ is at a Rayleigh threshold. Thresholds are excluded until Problem 5. The function sought obeys
\begin{equation}
(\partial_x^2+\partial_z^2+k^2)\,G=-\sum_{n=-\infty}^{\infty}e^{ik_{x0}np}\,\delta(x-np)\,\delta(z),
\label{eq:helmholtz}
\end{equation}
it is quasi-periodic, $G(x+p,z)=e^{ik_{x0}p}G(x,z)$, and it is outgoing: for $z\neq0$ each of its Fourier orders varies as $e^{ik_{zm}|z|}$.

\subsection*{Problem 1: The source as a sum of plane waves}

Show that, as distributions,
\begin{equation}
\sum_{n}e^{ik_{x0}np}\,\delta(x-np)=\frac1p\sum_{m}e^{ik_{xm}x}.
\label{eq:poisson}
\end{equation}

\paragraph{Solution.} Multiply the left side by $e^{-ik_{x0}x}$. At $x=np$ this factor cancels the phase of the $n$th source, and the periodic comb $\sum_n\delta(x-np)$ remains. Its Fourier coefficients are
\begin{equation}
\frac1p\int_{-p/2}^{p/2}\delta(x)\,e^{-2\pi imx/p}\,dx=\frac1p
\end{equation}
for every $m$. The comb is therefore $p^{-1}\sum_m e^{2\pi imx/p}$. Multiplication by $e^{ik_{x0}x}$ restores the phases and gives (\ref{eq:poisson}).

\subsection*{Problem 2: One order, then all of them}

Solve $g''+q^2g=-\delta(z)/p$ for an outgoing $g$ with $q\neq0$, and construct $G$ from the result.

\paragraph{Solution.} Away from $z=0$ the outgoing solutions are multiples of $e^{iq|z|}$. The right side contains no derivative of $\delta$, so $g$ is continuous and both sides share one amplitude, $g=Ae^{iq|z|}$. Integration of the equation across $z=0$ gives
\begin{equation}
g'(0^+)-g'(0^-)=2iqA=-\frac1p,\qquad A=\frac{i}{2pq}.
\label{eq:jump}
\end{equation}

Quasi-periodicity allows the expansion $G=\sum_m g_m(z)\,e^{ik_{xm}x}$. Insert it and (\ref{eq:poisson}) into (\ref{eq:helmholtz}) and compare the coefficients of $e^{ik_{xm}x}$:
\begin{equation}
g_m''+k_{zm}^2\,g_m=-\frac{\delta(z)}{p}.
\label{eq:order}
\end{equation}
This is the equation just solved, with $q=k_{zm}$. Hence
\begin{equation}
G(x,z)=\frac{i}{2p}\sum_{m=-\infty}^{\infty}\frac{e^{ik_{xm}x+ik_{zm}|z|}}{k_{zm}}.
\label{eq:spectral}
\end{equation}

\subsection*{Problem 3: Equality with the sum of cylindrical waves}

Let $\mathrm{Re}\,k>0$ and $\mathrm{Im}\,k>0$. Show that (\ref{eq:spectral}) equals
\begin{equation}
G=\frac i4\sum_n e^{ik_{x0}np}\,H_0^{(1)}(kr_n),\qquad r_n=\sqrt{(x-np)^2+z^2}.
\label{eq:hankel}
\end{equation}

\paragraph{Solution.} Near its centre, $\frac i4H_0^{(1)}(kr)$ behaves as $-(2\pi)^{-1}\ln r$. Its outward flux through a small circle tends to $-1$, so it solves the Helmholtz equation with source $-\delta(x)\delta(z)$. At large $r$ it decays as $e^{-r\,\mathrm{Im}\,k}$ times a power of $r$. The sum (\ref{eq:hankel}) therefore converges away from the sources, solves (\ref{eq:helmholtz}), is quasi-periodic and vanishes as $|z|\to\infty$.

Let $D$ be the difference between (\ref{eq:hankel}) and (\ref{eq:spectral}). The sources cancel, so each Fourier order of $D$ satisfies $d_m''+k_{zm}^2d_m=0$ for all $z$, with solution
\begin{equation}
d_m=a_me^{ik_{zm}z}+b_me^{-ik_{zm}z}.
\end{equation}
Since $\mathrm{Im}\,k^2>0$ and $k_{xm}$ is real, $\mathrm{Im}\,k_{zm}>0$. The first term grows for $z\to-\infty$ and the second for $z\to+\infty$, whereas $d_m$ vanishes in both limits. Thus $a_m=b_m=0$, and the two sums agree. As $\mathrm{Im}\,k\to0^+$, $k_{zm}$ tends to the root chosen below (\ref{eq:wavenumbers}), so vanishing absorption selects the outgoing solution.

\subsection*{Problem 4: Convergence and a bound on the remainder}

Let $k>0$ and $z\neq0$. Choose $M$ such that $k_{x,M+1}>k$ and $k_{x,-M-1}<-k$. Bound the remainder $R_M$ left when (\ref{eq:spectral}) is cut to $|m|\le M$.

\paragraph{Solution.} All omitted orders are evanescent, $k_{zm}=i\kappa_m$ with $\kappa_m=\sqrt{k_{xm}^2-k^2}$. A term has magnitude $e^{-\kappa_m|z|}/(2p\kappa_m)$. For $k_x>k$,
\begin{equation}
\frac{d}{dk_x}\sqrt{k_x^2-k^2}=\frac{k_x}{\sqrt{k_x^2-k^2}}>1,
\end{equation}
so $\kappa_m$ grows by more than $2\pi/p$ from each omitted order to the next. The same holds on the negative side by symmetry. Successive magnitudes thus fall by at least the factor $e^{-2\pi|z|/p}$, and two geometric series give
\begin{equation}
|R_M|\le\frac{1}{2p\,(1-e^{-2\pi|z|/p})}\left[\frac{e^{-\kappa_{M+1}|z|}}{\kappa_{M+1}}+\frac{e^{-\kappa_{-M-1}|z|}}{\kappa_{-M-1}}\right].
\label{eq:bound}
\end{equation}
Convergence is exponential for $z\neq0$. At $z=0$ the magnitudes are $1/(2p\kappa_m)\ge1/(2p|k_{xm}|)$, whose sum diverges, so absolute convergence is lost.

\subsection*{Problem 5: The Rayleigh threshold}

Let $k_{x0}=k\sin\theta$ and $k=2\pi/\lambda$. Find how $G$ behaves when a single order $m$ approaches $k_{xm}=k$ from below, at fixed $z\neq0$.

\paragraph{Solution.} The threshold lies at $\sin\theta_R=1-m\lambda/p$. With $\Delta=\sin\theta_R-\sin\theta>0$,
\begin{equation}
k_{xm}=k(1-\Delta),\qquad k_{zm}=k\sqrt{\Delta(2-\Delta)}.
\end{equation}
Expansion of the critical term for small $k_{zm}$ gives
\begin{equation}
\frac{i\,e^{ik_{zm}|z|}}{2p\,k_{zm}}=\frac{i}{2p\,k_{zm}}-\frac{|z|}{2p}+O(k_{zm}).
\label{eq:threshold}
\end{equation}
The other orders stay finite, so $G$ diverges as $\Delta^{-1/2}$. At the threshold itself, (\ref{eq:order}) becomes $g_m''=-\delta(z)/p$, with solutions $-|z|/(2p)+a+bz$. Their slopes above and below the source differ by $-1/p$ and cannot both vanish. Hence no bounded solution exists there.

\subsection*{Problem 6: Scattering by an array of weak absorber lines}

Lines of width $w$, thickness $h$ and refractive index $N$ stand in vacuum with period $p$, centred at $x=np$, $z=0$. The incident field is $E_{\mathrm{inc}}=e^{ik_{x0}x-ik_{z0}z}$, polarized along $y$. Find the reflected diffraction efficiencies to first order in $N^2-1$ in the field amplitude.

\paragraph{Solution.} For this polarization the scattered field obeys $(\partial_x^2+\partial_z^2+k^2)E_s=-k^2(N^2-1)E$ inside the lines, with zero on the right outside them. The total field $E$ is quasi-periodic, so $G$ accounts for all lines through an integral over one:
\begin{equation}
E_s(x,z)=k^2(N^2-1)\int_{-w/2}^{w/2}\!dx'\int_{-h/2}^{h/2}\!dz'\,G(x-x',z-z')\,E(x',z').
\end{equation}
To first order, $E$ is replaced by $E_{\mathrm{inc}}$. Above the lines $|z-z'|=z-z'$, and (\ref{eq:spectral}) yields $E_s=\sum_m r_m e^{ik_{xm}x+ik_{zm}z}$. With $S(u)=\sin u/u$ and $S(0)=1$,
\begin{equation}
r_m=\frac{ik^2(N^2-1)\,wh}{2p\,k_{zm}}\;S\!\left(\frac{\pi mw}{p}\right)S\!\left(\frac{(k_{zm}+k_{z0})h}{2}\right).
\label{eq:rm}
\end{equation}
The power flux of a propagating order along $z$ is proportional to $k_{zm}|r_m|^2$, and that of the incident wave to $k_{z0}$. The efficiency is therefore
\begin{equation}
\eta_m=\frac{k_{zm}}{k_{z0}}\,|r_m|^2.
\label{eq:eta}
\end{equation}

\subsection*{Problem 7: An absorber array of 32\,nm pitch in EUV light}

Take $p=32$\,nm, $\lambda=13.5$\,nm and $\theta=6^\circ$. The model lines have an assumed width of 14\,nm, an assumed thickness of 4\,nm and an assumed index $N=0.95+0.03i$. Find the propagating orders, evaluate $G$ at $x=10$\,nm, $z=8$\,nm, and give the efficiencies and the threshold of order $+2$.

\paragraph{Solution.} The orders follow from $k_{xm}/k=\sin\theta+m\lambda/p$, where $\lambda/p=0.4219$. This ratio lies between $-1$ and $1$ for $m=-2,\dots,2$, so five orders propagate. The orders $+3$ and $-3$ are evanescent, with decay lengths $1/\kappa_m$ of 2.29\,nm and 3.64\,nm.

Cutting (\ref{eq:spectral}) at $M=3$ keeps the five propagating orders and these two. The result is
\begin{equation}
\mathrm{Re}\,G=0.1346,\qquad \mathrm{Im}\,G=0.1141.
\end{equation}
The bound (\ref{eq:bound}) on the remainder is 0.00047. Extending the sum to $|m|\le8$ changes $G$ by 0.00019 in magnitude, which is within the bound.

Equations (\ref{eq:rm}) and (\ref{eq:eta}) give the model efficiencies below. The exit angle is defined by $\sin\theta_m=k_{xm}/k$.

\begin{center}
\begin{tabular}{ccc}
\hline
$m$ & $\theta_m$ (degrees) & $\eta_m$ (parts per million)\\
\hline
$-2$ & $-47.7$ & $25.7$\\
$-1$ & $-18.5$ & $334$\\
$0$ & $6$ & $584$\\
$+1$ & $31.8$ & $429$\\
$+2$ & $71.5$ & $77.9$\\
\hline
\end{tabular}
\end{center}

Order $+2$ reaches its threshold at $\sin\theta_R=1-2\lambda/p$, that is, at $\theta_R=8.989^\circ$. Raising the incidence angle from $6^\circ$ to $8.9^\circ$ multiplies the factor $1/k_{z2}$ in $G$ by 5.72.

By (\ref{eq:rm}) and (\ref{eq:eta}), $\eta_2$ grows as $1/k_{z2}$ near $\theta_R$, since both factors $S$ stay nonzero for these lines. It would exceed one close enough to the threshold, whereas energy conservation limits the efficiency of a passive array to one. The replacement of $E$ by $E_{\mathrm{inc}}$ therefore cannot be carried up to $\theta_R$. There the field inside the lines has to be solved for together with the scattered field.